# Can lattice vibrations widen a gap? Off-diagonal coupling in two levels: a program that tests the result

```python
"""Thermal gap of two levels coupled off-diagonally by one vibration.

H = hw (n + 1/2) + (delta/2) sigma_z + g x sigma_x,  x = b + b^dagger.
Result under test: the adiabatic gap G(x) = sqrt(delta^2 + 4 g^2 x^2) has a
thermal mean above delta. It rises steadily with temperature when
lam = 4 g^2/(hw delta) < 1; the equal-phonon-number level spacing opens
only when hw < delta. Energies are in meV, except that the
level-spacing test and classical_mean take the gap at x=0 as the unit, and
the polar sum over wavevectors is in SI units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf

KB = const.k / const.e * 1e3
NODES, WEIGHTS = np.polynomial.hermite_e.hermegauss(120)
WEIGHTS = WEIGHTS / WEIGHTS.sum()


def gap_at(x, delta, g):
    return np.sqrt(delta**2 + 4 * g**2 * x**2)


def bare_variance(hw, T):
    return 1.0 if T == 0 else 1 / np.tanh(hw / (2 * KB * T))


def bose(hw, T):
    return 1 / np.expm1(hw / (KB * T))


def closed_mean(delta, g, variance):
    B = 4 * g**2 * variance / delta**2
    return float(delta * mp.hyperu(0.5, 2, 1 / (2 * B)) / mp.sqrt(2 * B))


def position_matrix(size):
    off = np.sqrt(np.arange(1, size))
    return np.diag(off, 1) + np.diag(off, -1)


def function_of_x(func, size):
    x, vec = np.linalg.eigh(position_matrix(size))
    return (vec * func(x)) @ vec.T


def boltzmann(energy, T):
    if T == 0:
        weight = np.zeros(len(energy))
        weight[0] = 1
        return weight
    weight = np.exp(-(energy - energy[0]) / (KB * T))
    return weight / weight.sum()


def thermal_mean(H, operator, T):
    energy, vec = np.linalg.eigh(H)
    diagonal = np.sum(vec * (operator @ vec), axis=0)
    return float(boltzmann(energy, T) @ diagonal)


def surface_hamiltonian(delta, hw, g, sign, size=160):
    G = function_of_x(lambda x: gap_at(x, delta, g), size)
    return np.diag(hw * (np.arange(size) + 0.5)) + sign * G / 2


def surface_mean(delta, hw, g, T, func=None, size=160):
    if func is None:
        func = lambda x: gap_at(x, delta, g)
    H = surface_hamiltonian(delta, hw, g, -1, size)
    return thermal_mean(H, function_of_x(func, size), T)


SZ = np.diag([1.0, -1.0])
SX = np.array([[0.0, 1.0], [1.0, 0.0]])


def full_hamiltonian(delta, hw, g, size):
    phonon = np.diag(hw * (np.arange(size) + 0.5))
    return (np.kron(np.eye(2), phonon) + np.kron(delta / 2 * SZ, np.eye(size))
            + g * np.kron(SX, position_matrix(size)))


# Model inputs: rough lead-salt gap, chosen phonon quantum and coupling
delta, hw, g = 200.0, 10.0, 15.0
lam = 4 * g**2 / (hw * delta)
temperatures = (0, 77, 300)

# Fixed-displacement gap and optical strength from 2x2 diagonalization
for x in (-4.0, 0.7, 3.0):
    e, v = np.linalg.eigh(delta / 2 * SZ + g * x * SX)
    G = gap_at(x, delta, g)
    assert abs(e[1] - e[0] - G) < 1e-10
    assert abs((v[:, 0] @ SX @ v[:, 1])**2 - (delta / G)**2) < 1e-12

# Closed thermal average against diagonalization plus Gaussian quadrature
bare = {}
for T in temperatures:
    s2 = bare_variance(hw, T)
    mats = (delta / 2 * SZ
            + g * np.sqrt(s2) * NODES[:, None, None] * SX)
    e = np.linalg.eigvalsh(mats)
    direct = WEIGHTS @ (e[:, 1] - e[:, 0])
    bare[T] = closed_mean(delta, g, s2)
    assert abs(bare[T] - direct) < 1e-6
    assert delta < direct < np.sqrt(delta**2 + 4 * g**2 * s2)
    # Variance of the uncoupled thermal oscillator from its number states
    X = position_matrix(160)
    H0 = np.diag(hw * (np.arange(160) + 0.5))
    assert abs(thermal_mean(H0, X @ X, T) - s2) < 1e-8

# For a fixed distribution of x centred at zero, linear diagonal coupling
# does not change the second-order opening. On the lower surface it also
# shifts the centre, which widens the gap at second order.
s2 = bare_variance(hw, 300)
xs = np.sqrt(s2) * NODES
small = 0.1 * g
for h in (0.0, small, 2 * small):
    mats = ((delta / 2 + h * xs)[:, None, None] * SZ
            + small * xs[:, None, None] * SX)
    e = np.linalg.eigvalsh(mats)
    opening = WEIGHTS @ (e[:, 1] - e[:, 0]) - delta
    assert opening > 0
    assert abs(opening / (2 * small**2 * s2 / delta) - 1) < 0.02

# Small-amplitude frequencies on both surfaces (wide gap: weak anharmonicity)
wide = 2e4
g_wide = np.sqrt(lam * hw * wide / 4)
for sign in (-1, 1):
    e = np.linalg.eigvalsh(surface_hamiltonian(wide, hw, g_wide, sign))
    assert abs((e[1] - e[0]) / (hw * np.sqrt(1 + sign * lam)) - 1) < 2e-3

# Quantum lower-surface averages, their rise and basis convergence
surface = {T: surface_mean(delta, hw, g, T) for T in temperatures}
scan = [surface_mean(delta, hw, g, T) for T in (0, 20, 50, 100, 200, 300, 500)]
assert scan[0] > delta and np.all(np.diff(scan) > 0)
basis_shift = surface[300] - surface_mean(delta, hw, g, 300, size=110)
assert abs(basis_shift) < 1e-5
soft_hw = hw * np.sqrt(1 - lam)
soft_variance = bare_variance(soft_hw, 300) / np.sqrt(1 - lam)
soft_mean = closed_mean(delta, g, soft_variance)
assert bare[300] < surface[300] < soft_mean

# Full two-level quantum model: mean gap and interband optical spectrum
size = 160
H = full_hamiltonian(delta, hw, g, size)
energy, vec = np.linalg.eigh(H)
G_matrix = function_of_x(lambda x: gap_at(x, delta, g), size)
full_mean = thermal_mean(H, np.kron(np.eye(2), G_matrix), 300)
assert abs(full_mean - surface[300]) < 0.3  # nonadiabatic terms remain
strength = (vec.T @ np.kron(SX, np.eye(size)) @ vec)**2
transition = energy[:, None] - energy[None, :]
line = strength * boltzmann(energy, 300)[None, :] * (transition > delta / 2)
line_mean = np.sum(line * transition) / np.sum(line)
first = surface_mean(delta, hw, g, 300,
                     lambda x: delta**2 / gap_at(x, delta, g))
zeroth = surface_mean(delta, hw, g, 300,
                      lambda x: delta**2 / gap_at(x, delta, g)**2)
optical_mean = first / zeroth
assert optical_mean > delta
assert abs(line_mean - optical_mean) < 0.5  # nuclear kinetic corrections

# Density of vertical gaps has an inverse-square-root edge at delta
def smooth_density(G):
    x2 = (G**2 - delta**2) / (4 * g**2)
    return (np.exp(-x2 / (2 * s2)) / np.sqrt(2 * np.pi * s2)
            * G / (g * np.sqrt(G + delta)))


def density_integral(func, top):
    return quad(lambda G: func(G) * smooth_density(G), delta, top,
                weight='alg', wvar=(-0.5, 0), limit=200)[0]


x_mean = np.sqrt(bare[300]**2 - delta**2) / (2 * g)
below_mean = erf(x_mean / np.sqrt(2 * s2))
assert abs(density_integral(lambda G: 1, bare[300]) - below_mean) < 1e-7
assert abs(density_integral(lambda G: G, 700) - bare[300]) < 1e-5

# Equal-phonon-number spacing: opening below resonance, closing above it
spacing_shift = {}
for quantum in (0.27, 1.7):
    coupling, levels = 0.01, 30
    e, v = np.linalg.eigh(full_hamiltonian(1.0, quantum, coupling, levels))
    for n in range(4):
        upper = e[np.argmax(v[n]**2)]
        lower = e[np.argmax(v[levels + n]**2)]
        numeric = upper - lower - 1
        formula = 2 * coupling**2 * (2 * n + 1) / (1 - quantum**2)
        assert abs(numeric / formula - 1) < 0.02
        if n == 0:
            spacing_shift[quantum] = numeric
assert spacing_shift[0.27] > 0 > spacing_shift[1.7]

# Classical surface: stable case rises, double well first falls
def classical_mean(lam_value, kT):
    quantum = 0.05
    coupling = np.sqrt(lam_value * quantum / 4)
    x = np.linspace(-25, 25, 200001)
    G = gap_at(x, 1.0, coupling)
    V = quantum * x**2 / 4 - G / 2
    weight = np.exp(-(V - V.min()) / kT)
    return np.sum(weight * G) / np.sum(weight)


stable = [classical_mean(0.45, kT) for kT in (0.001, 0.01, 0.05, 0.1)]
assert stable[0] > 1 and np.all(np.diff(stable) > 0)
slope = (classical_mean(1.5, 2e-4) - classical_mean(1.5, 1e-4)) / 1e-4
slope_formula = -2 / (1.5**2 - 1)
assert abs(slope / slope_formula - 1) < 0.03
g_strong = 35.0
lam_strong = 4 * g_strong**2 / (hw * delta)
well_cold = surface_mean(delta, hw, g_strong, 20)
well_warm = surface_mean(delta, hw, g_strong, 150)
assert delta < well_warm < well_cold

# A remote third level or quadratic diagonal coupling can shrink the gap
remote = 1500.0
def three_level_opening(coupling, remote_coupling):
    mats = np.zeros((len(xs), 3, 3))
    mats[:, 1, 1], mats[:, 2, 2] = delta, delta + remote
    mats[:, 0, 1] = mats[:, 1, 0] = coupling * xs
    mats[:, 1, 2] = mats[:, 2, 1] = remote_coupling * xs
    e = np.linalg.eigvalsh(mats)
    return WEIGHTS @ (e[:, 1] - e[:, 0]) - delta


expected = (2 * small**2 / delta - small**2 / remote) * s2
assert abs(three_level_opening(small, small) / expected - 1) < 0.01
threshold = np.sqrt(2 * remote / delta)
assert three_level_opening(small, 0.8 * threshold * small) > 0
assert three_level_opening(small, 1.2 * threshold * small) < 0
w_small = -2 * small**2 / delta
for factor, sign in ((0.5, 1), (1.5, -1)):
    diagonal = (delta + factor * w_small * xs**2) / 2
    mats = diagonal[:, None, None] * SZ + small * xs[:, None, None] * SX
    e = np.linalg.eigvalsh(mats)
    assert sign * (WEIGHTS @ (e[:, 1] - e[:, 0]) - delta) > 0
w_cancel = -2 * g**2 / delta

# Neglected effects: rough PbTe-like inputs, order-of-size estimates
expansion, volume_potential = 2e-5, 3000.0  # 1/K and meV
expansion_change = 3 * expansion * volume_potential * (300 - 77)
hw_polar, eps_fast, eps_static = 13.0, 33.0, 400.0
inverse_eps = 1 / eps_fast - 1 / eps_static
omega = hw_polar * 1e-3 * const.e / const.hbar
polar_alpha, polar_change = {}, {}
for mass in (0.05, 0.2):
    m = mass * const.m_e
    alpha = (const.e**2 * inverse_eps / (4 * np.pi * const.epsilon_0
             * const.hbar) * np.sqrt(m / (2 * const.hbar * omega)))
    # Sum the squared polar coupling over wavevectors, phonon emission
    k0 = np.sqrt(2 * m * omega / const.hbar)
    pref = (const.e**2 * const.hbar * omega * inverse_eps
            / (2 * const.epsilon_0) / (2 * np.pi**2))
    integral = quad(lambda y: k0 / (const.hbar * omega * (1 + y**2)),
                    0, np.inf)[0]
    assert abs(pref * integral / (alpha * const.hbar * omega) - 1) < 1e-7
    polar_alpha[mass] = alpha
    polar_change[mass] = (-2 * alpha * hw_polar
                          * (bose(hw_polar, 300) - bose(hw_polar, 77)))
# Phonon absorption at a parabolic edge has zero principal value
absorption = (quad(lambda y: 1 / (y + 1), 0, 2, weight='cauchy', wvar=1)[0]
              + quad(lambda y: 1 / (y**2 - 1), 2, np.inf)[0])
assert abs(absorption) < 1e-8
x2_surface = surface_mean(delta, hw, g, 300, lambda x: x**2)
remote_shift = -g**2 * x2_surface / remote
stiff_mean = surface_mean(delta, 1.1 * hw, g / np.sqrt(1.1), 300)
occupation = 1 / (np.exp(surface[300] / (2 * KB * 300)) + 1)


def wavelength_um(E):
    return const.h * const.c / (E * 1e-3 * const.e) * 1e6


print(f"Gap at x=0: {delta:.1f} meV")
print(f"Phonon quantum: {hw:.1f} meV")
print(f"Off-diagonal coupling g: {g:.1f} meV")
print(f"Softening parameter lambda: {lam:.3f} (no unit)")
print(f"Thermal energy at 300 K: {KB*300:.3f} meV")
for T in temperatures:
    v = bare_variance(hw, T)
    print(f"{T} K, uncoupled variance of x: {v:.4f} (no unit)")
    print(f"{T} K, second-order opening: {2*g**2*v/delta:.3f} meV")
    print(f"{T} K, mean gap, uncoupled mode: {bare[T]:.3f} meV")
    print(f"{T} K, mean gap, lower surface: {surface[T]:.3f} meV")
print(f"Softened small-amplitude quantum: {soft_hw:.3f} meV")
print(f"300 K, mean gap, softened harmonic mode: {soft_mean:.3f} meV")
print(f"300 K, mean gap, full quantum model: {full_mean:.3f} meV")
print(f"Basis shift, 110 to 160 states: {basis_shift:.1e} meV")
print(f"300 K, lower-surface variance: {x2_surface:.3f} (no unit)")
print(f"Lower-surface change, 77-300 K: {surface[300]-surface[77]:.3f} meV")
print(f"Wavelength of gap at x=0: {wavelength_um(delta):.3f} um")
print(f"Wavelength of 300 K mean gap: {wavelength_um(surface[300]):.3f} um")
print(f"300 K, optical mean, surface formula: {optical_mean:.3f} meV")
print(f"300 K, optical mean, quantum lines: {line_mean:.3f} meV")
print(f"300 K, uncoupled fraction below mean: {100*below_mean:.1f} %")
for q, shift in spacing_shift.items():
    print(f"Spacing shift/gap, hw/gap={q}, g/gap=0.01: {shift:.3e}")
print(f"Double well: g = {g_strong:.1f} meV, lambda = {lam_strong:.3f}")
print(f"Double-well mean gap, 20 K: {well_cold:.2f} meV")
print(f"Double-well mean gap, 150 K: {well_warm:.2f} meV")
print(f"Remote level above upper level: {remote:.0f} meV")
print(f"Second-order remote shift, equal g, 300 K: {remote_shift:.3f} meV")
print(f"Remote/direct ratio to cancel at second order: {threshold:.3f}")
print(f"Quadratic w to cancel at second order: {w_cancel:.3f} meV")
print(f"Rough linear expansion: {expansion:.1e} 1/K")
print(f"Rough dGap/dlnVolume: {volume_potential:.0f} meV")
print(f"Expansion change, 77-300 K: {expansion_change:.1f} meV")
print(f"Rough polar quantum: {hw_polar:.1f} meV")
print(f"Rough permittivities: {eps_fast:.0f} fast, {eps_static:.0f} static")
for mass in polar_change:
    print(f"Polar alpha, mass {mass} m_e: {polar_alpha[mass]:.3f}")
    print(f"Polar change, 77-300 K, {mass} m_e: {polar_change[mass]:.1f} meV")
print(f"300 K mean gap, mode 10% stiffer: {stiff_mean:.3f} meV")
print(f"Nonadiabatic factor: {delta**2/(delta**2-hw**2):.5f} (no unit)")
print(f"Rough edge occupation from model mean gap, 300 K: {100*occupation:.2f} %")
print("PASS")
```

It prints:

```
Gap at x=0: 200.0 meV
Phonon quantum: 10.0 meV
Off-diagonal coupling g: 15.0 meV
Softening parameter lambda: 0.450 (no unit)
Thermal energy at 300 K: 25.852 meV
0 K, uncoupled variance of x: 1.0000 (no unit)
0 K, second-order opening: 2.250 meV
0 K, mean gap, uncoupled mode: 202.214 meV
0 K, mean gap, lower surface: 202.923 meV
77 K, uncoupled variance of x: 1.5692 (no unit)
77 K, second-order opening: 3.531 meV
77 K, mean gap, uncoupled mode: 203.444 meV
77 K, mean gap, lower surface: 205.477 meV
300 K, uncoupled variance of x: 5.2347 (no unit)
300 K, second-order opening: 11.778 meV
300 K, mean gap, uncoupled mode: 210.949 meV
300 K, mean gap, lower surface: 216.839 meV
Softened small-amplitude quantum: 7.416 meV
300 K, mean gap, softened harmonic mode: 218.917 meV
300 K, mean gap, full quantum model: 216.843 meV
Basis shift, 110 to 160 states: 6.3e-13 meV
300 K, lower-surface variance: 8.298 (no unit)
Lower-surface change, 77-300 K: 11.362 meV
Wavelength of gap at x=0: 6.199 um
Wavelength of 300 K mean gap: 5.718 um
300 K, optical mean, surface formula: 213.600 meV
300 K, optical mean, quantum lines: 213.666 meV
300 K, uncoupled fraction below mean: 67.2 %
Spacing shift/gap, hw/gap=0.27, g/gap=0.01: 2.156e-04
Spacing shift/gap, hw/gap=1.7, g/gap=0.01: -1.058e-04
Double well: g = 35.0 meV, lambda = 2.450
Double-well mean gap, 20 K: 487.85 meV
Double-well mean gap, 150 K: 480.61 meV
Remote level above upper level: 1500 meV
Second-order remote shift, equal g, 300 K: -1.245 meV
Remote/direct ratio to cancel at second order: 3.873
Quadratic w to cancel at second order: -2.250 meV
Rough linear expansion: 2.0e-05 1/K
Rough dGap/dlnVolume: 3000 meV
Expansion change, 77-300 K: 40.1 meV
Rough polar quantum: 13.0 meV
Rough permittivities: 33 fast, 400 static
Polar alpha, mass 0.05 m_e: 0.201
Polar change, 77-300 K, 0.05 m_e: -7.1 meV
Polar alpha, mass 0.2 m_e: 0.402
Polar change, 77-300 K, 0.2 m_e: -14.3 meV
300 K mean gap, mode 10% stiffer: 213.104 meV
Nonadiabatic factor: 1.00251 (no unit)
Rough edge occupation from model mean gap, 300 K: 1.49 %
PASS
```
